# Spin rotation, Kramers pairs and B⁵ spin relaxation in quantum dots: a program that tests the result

```python
"""
Spin relaxation of one electron in a planar quantum dot with linear spin-orbit
coupling, by emission of piezoelectric phonons, in an in-plane field B.

Result under test (zero temperature, weak coupling, long phonon wavelength):
  Gamma = 2 (e h14)^2 |nu|^2 wZ^5 (3/cL^5 + 4/cT^5) / (105 pi hbar rho w0^4)
  |nu|^2 = alpha^2 + beta^2 + 2 alpha beta sin(2 phi)
alpha, beta : Rashba and Dresselhaus velocities;  phi : angle of B from x
wZ = g muB B / hbar;  w0 : dot frequency;  e h14 : piezoelectric coupling
rho : mass density;  cL, cT : longitudinal and transverse sound speeds
Also tested: the spin rotation that removes the linear terms, and the vanishing
of potential matrix elements between Kramers partners at B = 0.
Dot units in the matrix work: hbar = m = w0 = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

# ---------- operator identities, acting on an arbitrary spinor ----------
x, y, z = sp.symbols("x y z", real=True)
hb, mass, al, be, ez, ph = sp.symbols("hbar m alpha beta E_Z phi", real=True)
sx = sp.Matrix([[0, 1], [1, 0]])
sy = sp.Matrix([[0, -sp.I], [sp.I, 0]])
sz = sp.Matrix([[1, 0], [0, -1]])
lam_x, lam_y = al * sy - be * sx, be * sy - al * sx
spinor = sp.Matrix([sp.Function("f")(x, y), sp.Function("g")(x, y)])
well = sp.Function("U")(x, y)


def momentum(var, psi):
    return -sp.I * hb * psi.diff(var)


def op_dot(psi):
    return -hb**2 / (2 * mass) * (psi.diff(x, 2) + psi.diff(y, 2)) + well * psi


def op_so(psi):
    px, py = momentum(x, psi), momentum(y, psi)
    return al * (sy * px - sx * py) + be * (-sx * px + sy * py)


def op_rot(psi):
    return sp.I * mass / hb * (x * lam_x + y * lam_y) * psi


def op_zeeman(psi):
    return ez / 2 * (sp.cos(ph) * sx + sp.sin(ph) * sy) * psi


def commutator(a, b, psi):
    return a(b(psi)) - b(a(psi))


def is_zero(matrix):
    return all(sp.expand(entry) == 0 for entry in matrix)


assert is_zero(commutator(op_rot, op_dot, spinor) + op_so(spinor))
lz_spinor = x * momentum(y, spinor) - y * momentum(x, spinor)
remainder = (-mass * (al**2 + be**2) * spinor
             - mass / hb * (al**2 - be**2) * sz * lz_spinor)
assert is_zero(commutator(op_rot, op_so, spinor) / 2 - remainder)
nu_r = (x * (-al * sp.cos(ph) - be * sp.sin(ph))
        + y * (-be * sp.cos(ph) - al * sp.sin(ph)))
assert is_zero(commutator(op_rot, op_zeeman, spinor)
               + mass / hb * ez * nu_r * sz * spinor)

# ---------- piezoelectric potential solves Poisson's equation ----------
q1, q2, q3, u1, u2, u3 = sp.symbols("q1 q2 q3 u1 u2 u3", real=True)
e14, eps = sp.symbols("e14 epsilon", positive=True)
wave = sp.exp(sp.I * (q1 * x + q2 * y + q3 * z))
ux, uy, uz = u1 * wave, u2 * wave, u3 * wave
polar = [e14 * (uz.diff(y) + uy.diff(z)), e14 * (ux.diff(z) + uz.diff(x)),
         e14 * (uy.diff(x) + ux.diff(y))]
pot = (2 * e14 / eps * (q1 * q2 * uz + q2 * q3 * ux + q3 * q1 * uy)
       / (q1**2 + q2**2 + q3**2))
gauss_law = (-eps * sum(pot.diff(v, 2) for v in (x, y, z))
             + sum(p.diff(v) for p, v in zip(polar, (x, y, z))))
assert sp.simplify(gauss_law / wave) == 0

# ---------- dot Hamiltonian in a product oscillator basis ----------
NB = 12
lower = np.diag(np.sqrt(np.arange(1, NB)), 1)
x1 = (lower + lower.T) / np.sqrt(2)
p1 = 1j * (lower.T - lower) / np.sqrt(2)
h1 = np.diag(np.arange(NB) + 0.5)
one, one2 = np.eye(NB), np.eye(2)
SX, SY, SZ = (np.array(s.tolist(), dtype=complex) for s in (sx, sy, sz))
grid, to_grid = np.linalg.eigh(x1)


def kron3(a, b, s):
    return np.kron(np.kron(a, b), s)


H_OSC = kron3(h1, one, one2) + kron3(one, h1, one2)
PX, PY = (lambda s: kron3(p1, one, s)), (lambda s: kron3(one, p1, s))


def solve_dot(a, b, zeeman, angle, extra=0.0):
    ham = (H_OSC + extra + PX(a * SY - b * SX) + PY(b * SY - a * SX)
           + zeeman / 2 * kron3(one, one, np.cos(angle) * SX + np.sin(angle) * SY))
    return np.linalg.eigh(ham)


def pair_density(left, right):
    """Spin-summed transition density on the grid of position eigenvalues."""
    on_grid = [np.einsum("ia,jb,ijs->abs", to_grid, to_grid,
                         v.reshape(NB, NB, 2)) for v in (left, right)]
    return np.sum(on_grid[0].conj() * on_grid[1], axis=2)


def wave_element(dens, qx, qy):
    """Matrix element of exp(i q.r) for arrays of qx, qy."""
    ex = np.exp(1j * np.outer(np.atleast_1d(qx), grid))
    ey = np.exp(1j * np.outer(np.atleast_1d(qy), grid))
    return np.einsum("ka,ab,kb->k", ex, dens, ey)


def nu_vector(a, b, angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([-a * c - b * s, -b * c - a * s])


# equal strengths: the spectrum is the oscillator's, rigidly shifted
levels = solve_dot(0.2, 0.2, 0.0, 0.0)[0][:12]
gauge_error = np.max(np.abs(levels - (np.repeat([1, 2, 3], [2, 4, 6]) - 0.08)))
assert gauge_error < 1e-8

# unequal strengths: second-order shift and splitting of the first shell
a2, b2 = 0.01, 0.02
levels = solve_dot(a2, b2, 0.0, 0.0)[0]
ground_shift = levels[0] - 1
shell_split = levels[5] - levels[2]
assert abs(ground_shift + a2**2 + b2**2) < 0.01 * b2**2
assert abs(shell_split - 2 * abs(a2**2 - b2**2)) < 0.01 * b2**2

# Kramers partners, strong coupling, anharmonic dot without symmetry
x2 = x1 @ x1
bumps = (0.05 * (kron3(x2 @ x2, one, one2) + kron3(one, x2 @ x2, one2))
         + 0.1 * kron3(x2, x1, one2) + 0.1 * kron3(x1, one, one2))


def doublet_elements(zeeman):
    vec = solve_dot(0.3, 0.2, zeeman, 0.4, bumps)[1]
    pot_mat = np.array([[wave_element(pair_density(vec[:, i], vec[:, j]),
                                      0.7, 0.4)[0] for j in (0, 1)]
                        for i in (0, 1)])
    return pot_mat, vec[:, :2]


pot0, pair0 = doublet_elements(0.0)
kramers_off = max(abs(pot0[0, 1]), abs(pot0[1, 0]))
kramers_diag = abs(pot0[0, 0] - pot0[1, 1])
assert kramers_off < 1e-10 and kramers_diag < 1e-10
spin_mat = pair0.conj().T @ kron3(one, one, SZ) @ pair0
spin_size = np.max(np.abs(np.linalg.eigvalsh(spin_mat)))
assert spin_size > 0.1  # an operator odd under time reversal does couple them
flip_1 = abs(doublet_elements(0.002)[0][0, 1])
flip_2 = abs(doublet_elements(0.004)[0][0, 1])
assert flip_1 > 1e3 * kramers_off and abs(flip_2 / flip_1 - 2) < 0.02

# spin-flip element in the harmonic dot, with dipole limit and form factor
for zee, ang in ((0.05, 0.0), (0.2, 0.7), (0.3, 2.0)):
    vec = solve_dot(0.001, 0.002, zee, ang)[1]
    dens = pair_density(vec[:, 0], vec[:, 1])
    nu = nu_vector(0.001, 0.002, ang)
    dip = np.abs([np.sum(dens * grid[:, None]), np.sum(dens * grid[None, :])])
    assert np.allclose(dip, zee * np.abs(nu) / (1 - zee**2), rtol=1e-3)
    for q in (np.array([0.6, 0.3]), np.array([1.1, 0.2])):
        want = zee * abs(q @ nu) / (1 - zee**2) * np.exp(-q @ q / 4)
        assert abs(abs(wave_element(dens, *q)[0]) / want - 1) < 1e-3

# ---------- directions, polarizations and piezoelectric angular factors ----------
cos_t, w_t = np.polynomial.legendre.leggauss(16)
azim = 2 * np.pi * np.arange(32) / 32
ct, az = (g.ravel() for g in np.meshgrid(cos_t, azim, indexing="ij"))
weight = np.repeat(w_t, 32) * 2 * np.pi / 32
st = np.sqrt(1 - ct**2)
n_dir = np.array([st * np.cos(az), st * np.sin(az), ct])
pol_t1 = np.array([ct * np.cos(az), ct * np.sin(az), -st])
pol_t2 = np.array([-np.sin(az), np.cos(az), 0 * az])


def piezo_factor(e):
    n = n_dir
    return 2 * (n[0] * n[1] * e[2] + n[1] * n[2] * e[0] + n[2] * n[0] * e[1])


A2_L = piezo_factor(n_dir)**2
A2_T = piezo_factor(pol_t1)**2 + piezo_factor(pol_t2)**2
mom_L = np.einsum("ik,jk,k->ij", n_dir, n_dir, weight * A2_L)
mom_T = np.einsum("ik,jk,k->ij", n_dir, n_dir, weight * A2_T)
assert np.allclose(mom_L, 4 * np.pi / 3 * 12 / 35 * np.eye(3), atol=1e-12)
assert np.allclose(mom_T, 4 * np.pi / 3 * 16 / 35 * np.eye(3), atol=1e-12)

# ---------- worked example: round model parameters, SI inside ----------
hbar, qe, kB = const.hbar, const.e, const.k
muB = const.physical_constants["Bohr magneton"][0]
m_ratio, dot_meV, g_fac = 0.07, 2.0, 0.4
rashba_meVnm, dressel_meVnm = 0.5, 1.0
piezo_eVnm, deform_eV = 1.2, 7.0
rho, cL, cT = 5000.0, 5000.0, 3000.0
m_eff = m_ratio * const.m_e
w0 = dot_meV * 1e-3 * qe / hbar
ell = np.sqrt(hbar / (m_eff * w0))
alpha = rashba_meVnm * 1e-12 * qe / hbar
beta = dressel_meVnm * 1e-12 * qe / hbar
v_unit = np.sqrt(hbar * w0 / m_eff)
eh14 = piezo_eVnm * 1e9 * qe
deform = deform_eV * qe


def larmor(field):
    return g_fac * muB * field / hbar


def rate_formula(field, angle=0.0):
    nu_sq = alpha**2 + beta**2 + 2 * alpha * beta * np.sin(2 * angle)
    return (2 * eh14**2 * nu_sq * larmor(field)**5 * (3 / cL**5 + 4 / cT**5)
            / (105 * np.pi * hbar * rho * w0**4))


def rate_sum(field, angle=0.0):
    """Golden-rule sum with dot states diagonalized in the unrotated frame.
    Returns the piezoelectric and the deformation-potential rate."""
    val, vec = solve_dot(alpha / v_unit, beta / v_unit, larmor(field) / w0, angle)
    omega = (val[1] - val[0]) * w0
    dens = pair_density(vec[:, 0], vec[:, 1])
    total = np.zeros(2)
    for speed, a_sq, longitudinal in ((cL, A2_L, 1), (cT, A2_T, 0)):
        q = omega / speed
        flip = np.abs(wave_element(dens, q * ell * n_dir[0], q * ell * n_dir[1]))**2
        front = q**2 / (8 * np.pi**2 * hbar * rho * speed * omega)
        total[0] += front * eh14**2 * np.sum(weight * a_sq * flip)
        total[1] += front * longitudinal * (deform * q)**2 * np.sum(weight * flip)
    return total


STEP = 1.02


def exponents(field):
    ratio = rate_sum(field * STEP) / rate_sum(field / STEP)
    return np.log(ratio) / (2 * np.log(STEP))


fields = (0.05, 0.5, 1.0, 2.0, 4.0)
table = [(b, rate_formula(b), rate_sum(b), exponents(b)) for b in fields]
low = table[0]
# remaining difference: higher orders in ell / spin-orbit length
assert abs(low[2][0] / low[1] - 1) < 0.01
assert abs(low[3][0] - 5) < 0.01 and abs(low[3][1] - 7) < 0.01

# field direction: largest along [110], smallest along [1-10]
rate_max = rate_sum(1.0, np.pi / 4)[0]
rate_min = rate_sum(1.0, -np.pi / 4)[0]
assert abs(rate_max / rate_min / ((alpha + beta) / (alpha - beta))**2 - 1) < 0.02


# warm lattice: emission plus absorption
def warm_rate(field, temp):
    occupation = 1 / np.expm1(hbar * larmor(field) / (kB * temp))
    return rate_sum(field)[0] * (1 + 2 * occupation)


warm_exp = (np.log(warm_rate(0.05 * STEP, 1.0) / warm_rate(0.05 / STEP, 1.0))
            / (2 * np.log(STEP)))
assert abs(warm_exp - 4) < 0.02

vec = solve_dot(alpha / v_unit, beta / v_unit, larmor(1.0) / w0, 0.0)[1]
dens = pair_density(vec[:, 0], vec[:, 1])
dip_x = abs(np.sum(dens * grid[:, None])) * ell
dip_y = abs(np.sum(dens * grid[None, :])) * ell
dip_law = larmor(1.0) * np.array([alpha, beta]) / (w0**2 - larmor(1.0)**2)
assert np.allclose([dip_x, dip_y], dip_law, rtol=0.01)

print("TESTS IN DOT UNITS (hbar = m = w0 = 1)")
print(f"alpha=beta=0.2: largest level error after shift {gauge_error:.1e}")
print(f"alpha=0.01, beta=0.02: ground shift {ground_shift:.4e}")
print(f"alpha=0.01, beta=0.02: first-shell splitting {shell_split:.4e}")
print(f"Kramers pair, B=0: off-diagonal potential element {kramers_off:.1e}")
print(f"Kramers pair, B=0: difference of diagonal elements {kramers_diag:.1e}")
print(f"Kramers pair, B=0: largest eigenvalue of sigma_z {spin_size:.3f}")
print(f"flip element at Zeeman energy 0.002: {flip_1:.3e}")
print(f"flip element at Zeeman energy 0.004: {flip_2:.3e}")
print("MODEL PARAMETERS")
print(f"mass {m_ratio} m_e; dot energy {dot_meV} meV; g factor {g_fac}")
print(f"hbar*alpha {rashba_meVnm} meV nm; hbar*beta {dressel_meVnm} meV nm")
print(f"e*h14 {piezo_eVnm} eV/nm; deformation potential {deform_eV} eV")
print(f"density {rho:.0f} kg/m^3; cL {cL:.0f} m/s; cT {cT:.0f} m/s")
print("DERIVED QUANTITIES, B along x")
print(f"dot length ell {ell * 1e9:.2f} nm")
print(f"spin-orbit length hbar/(m beta) {hbar / (m_eff * beta) * 1e9:.0f} nm")
print(f"alpha {alpha:.1f} m/s; beta {beta:.1f} m/s")
print(f"dot frequency w0 {w0:.4e} rad/s")
print(f"Zeeman energy at 1 T {hbar * larmor(1.0) / qe * 1e6:.2f} micro-eV")
print(f"Larmor frequency at 1 T {larmor(1.0):.4e} rad/s")
print(f"transverse q*ell at 1 T {larmor(1.0) / cT * ell:.3f}")
print(f"transverse q*ell at 4 T {larmor(4.0) / cT * ell:.3f}")
print(f"flip dipole at 1 T, diagonalized: x {dip_x*1e12:.3f} pm, y {dip_y*1e12:.3f} pm")
print(f"flip dipole at 1 T, formula: x {dip_law[0]*1e12:.3f} pm, y {dip_law[1]*1e12:.3f} pm")
print("PIEZOELECTRIC RATE AT ZERO TEMPERATURE, B along x")
for b, law, full, expo in table:
    print(f"B {b} T: B^5 law {law:.3e} /s; full sum {full[0]:.3e} /s; "
          f"local exponent {expo[0]:.3f}")
print(f"full-sum relaxation time at 1 T {1e3 / table[2][2][0]:.1f} ms")
print("OTHER CHANNEL, DIRECTION, TEMPERATURE")
print(f"deformation-potential exponent at 0.05 T {low[3][1]:.3f}")
for b, law, full, expo in table[2:]:
    print(f"deformation/piezoelectric rate at {b} T {full[1] / full[0]:.2e}")
print(f"rate at 1 T, B along [110] {rate_max:.3e} /s")
print(f"rate at 1 T, B along [1-10] {rate_min:.3e} /s")
print(f"ratio of these two rates {rate_max / rate_min:.3f}")
print(f"exponent at 0.05 T and 1 K, emission plus absorption {warm_exp:.3f}")
print("finished without a failed check")
```

It prints:

```
TESTS IN DOT UNITS (hbar = m = w0 = 1)
alpha=beta=0.2: largest level error after shift 6.2e-15
alpha=0.01, beta=0.02: ground shift -4.9996e-04
alpha=0.01, beta=0.02: first-shell splitting 5.9940e-04
Kramers pair, B=0: off-diagonal potential element 4.3e-16
Kramers pair, B=0: difference of diagonal elements 1.6e-15
Kramers pair, B=0: largest eigenvalue of sigma_z 0.794
flip element at Zeeman energy 0.002: 4.011e-04
flip element at Zeeman energy 0.004: 8.021e-04
MODEL PARAMETERS
mass 0.07 m_e; dot energy 2.0 meV; g factor 0.4
hbar*alpha 0.5 meV nm; hbar*beta 1.0 meV nm
e*h14 1.2 eV/nm; deformation potential 7.0 eV
density 5000 kg/m^3; cL 5000 m/s; cT 3000 m/s
DERIVED QUANTITIES, B along x
dot length ell 23.33 nm
spin-orbit length hbar/(m beta) 1089 nm
alpha 759.6 m/s; beta 1519.3 m/s
dot frequency w0 3.0385e+12 rad/s
Zeeman energy at 1 T 23.15 micro-eV
Larmor frequency at 1 T 3.5176e+10 rad/s
transverse q*ell at 1 T 0.274
transverse q*ell at 4 T 1.094
flip dipole at 1 T, diagonalized: x 2.891 pm, y 5.783 pm
flip dipole at 1 T, formula: x 2.895 pm, y 5.789 pm
PIEZOELECTRIC RATE AT ZERO TEMPERATURE, B along x
B 0.05 T: B^5 law 4.218e-06 /s; full sum 4.201e-06 /s; local exponent 5.000
B 0.5 T: B^5 law 4.218e-01 /s; full sum 4.172e-01 /s; local exponent 4.986
B 1.0 T: B^5 law 1.350e+01 /s; full sum 1.307e+01 /s; local exponent 4.944
B 2.0 T: B^5 law 4.319e+02 /s; full sum 3.848e+02 /s; local exponent 4.778
B 4.0 T: B^5 law 1.382e+04 /s; full sum 8.886e+03 /s; local exponent 4.149
full-sum relaxation time at 1 T 76.5 ms
OTHER CHANNEL, DIRECTION, TEMPERATURE
deformation-potential exponent at 0.05 T 7.000
deformation/piezoelectric rate at 1.0 T 2.75e-04
deformation/piezoelectric rate at 2.0 T 1.16e-03
deformation/piezoelectric rate at 4.0 T 5.67e-03
rate at 1 T, B along [110] 2.350e+01 /s
rate at 1 T, B along [1-10] 2.618e+00 /s
ratio of these two rates 8.976
exponent at 0.05 T and 1 K, emission plus absorption 4.000
finished without a failed check
```
